# Poisson Layer Coverages and Interface Width in Thin Silicon Oxidation

## Layer coverages and interface width at constant oxidation rate

A calculation that uses the composition profile across a thin oxide on silicon, for instance to fit a depth profile or to set up a tunnelling barrier, needs a mean oxidised depth and an interface width. One must decide whether the width is a free parameter or is already fixed by the depth. If every silicon layer oxidises at the same constant rate wherever the layer above it has been oxidised, the width is fixed: starting from a flat surface, it is the square root of the mean depth, both counted in layers. This section derives that result and finds which changes of the rule destroy it. The rule is a reference case, not a description of thermal oxide on silicon. For Si(100), with a layer spacing of 0.136 nm and a consumed depth of about 0.44 of the oxide thickness, it would give a width of 0.77 nm for a 10 nm oxide, with some 15 layers partly oxidised, whereas thermal Si/SiO$_2$ interfaces stay abrupt within a few layers and the growth rate falls with thickness. The width here is also a lateral spread of depth: each column has a sharp boundary, so the averaged profile is not a locally graded barrier.

### The rule and its rate equations

Number the silicon layers $n=1,2,\dots$ downwards from the original surface. Let $\theta_n(t)$ be the fraction of the area of layer $n$ that is oxidised at time $t$, and set $\theta_0=1$, since nothing covers the first layer. Three assumptions define the model.

1. Layer $n$ can oxidise at a point only if layer $n-1$ is already oxidised there, and oxidation is not reversed.
2. An exposed point, meaning silicon directly beneath oxidised material or at the bare surface, oxidises with probability $k\,dt$ in the time $dt$. The rate $k$ is the same for all layers and times.
3. The area is large enough for area fractions to equal their expected values.

"Constant rate" thus means a constant rate per exposed area. A constant area converted per unit time would be a different rule: the first layer would then fill linearly in time instead of slowing down as its bare area runs out.

By the first assumption, the oxidised part of layer $n$ lies within the oxidised part of layer $n-1$. The area where layer $n$ is exposed but not yet oxidised is therefore the difference $\theta_{n-1}-\theta_n$, and the second assumption gives

$$\frac{d\theta_n}{dt}=k\,(\theta_{n-1}-\theta_n),\qquad n\ge 1. \tag{1}$$

Nothing here requires neighbouring columns of silicon to oxidise independently. The expected area converted in $dt$ is the sum of the probabilities of all exposed points, and the expectation of a sum does not depend on correlations between its terms. What (1) does require is that the probability, averaged over the exposed points of each layer, be $k\,dt$. The second assumption ensures this by giving every exposed point the same probability, whatever its surroundings. If points at the edge of an oxidised patch reacted faster than others, the right-hand side would involve the edge length, and (1) would not be a closed set of equations for the coverages.

### Solution for a flat start

Let the surface be bare at first, so that $\theta_n(0)=0$ for $n\ge1$. Move $-k\theta_n$ to the left of (1) and multiply by $e^{kt}$. The left side becomes a total derivative:

$$\frac{d}{dt}\left(e^{kt}\theta_n\right)=k\,e^{kt}\theta_{n-1}.$$

Integrate from $0$ to $t$, use $\theta_n(0)=0$, and write $x=kt$ and $y=ks$, where $s$ is the earlier time:

$$\theta_n(x)=e^{-x}\int_0^x e^{y}\,\theta_{n-1}(y)\,dy. \tag{2}$$

With $\theta_0=1$ the first layer follows, and its result gives the second:

$$\theta_1=e^{-x}(e^x-1)=1-e^{-x},$$

$$\theta_2=e^{-x}\int_0^x(e^y-1)\,dy=1-e^{-x}(1+x).$$

These suggest the general form

$$\theta_n=1-e^{-kt}\sum_{j=0}^{n-1}\frac{(kt)^j}{j!}. \tag{3}$$

To prove it by induction, suppose that (3) holds for layer $n-1$. Inserted in (2), it gives

$$\theta_n=e^{-x}\int_0^x\left[e^y-\sum_{j=0}^{n-2}\frac{y^j}{j!}\right]dy
=e^{-x}\left[e^x-1-\sum_{j=0}^{n-2}\frac{x^{j+1}}{(j+1)!}\right].$$

The index change $j+1\to j$ turns the last sum into the terms $j=1$ to $n-1$, and the separate $1$ supplies the term $j=0$. This is (3) for layer $n$. Since (3) holds for $n=1$, it holds for every layer.

Let $N$ be the number of oxidised layers at a randomly chosen point. Then $\theta_n$ is the probability that $N\ge n$, and the area fraction with $N=n$ is

$$p_n=\theta_n-\theta_{n+1}=e^{-kt}\frac{(kt)^n}{n!}, \tag{4}$$

because the two sums in (3) differ by the single term $j=n$. This is the Poisson distribution. It is also the area on which layer $n+1$ is exposed, so (1) can be read as $d\theta_n/dt=k\,p_{n-1}$.

At early times, adding all $p_j$ with $j\ge n$ gives $\theta_n\approx (kt)^n/n!$ to leading order in $kt$. The first layer starts linearly, the second quadratically, and so on: deeper layers must wait for their cover to be oxidised.

### Mean depth and width

The width $w$ is defined here as the standard deviation of $N$ over the area, in layers. It can be found from (1) without the solution (3), which has the advantage of covering rough starting surfaces as well.

First express the moments of $N$ through the coverages. Shifting the index in the second part of each sum,

$$\langle N\rangle=\sum_{n\ge1}n(\theta_n-\theta_{n+1})=\sum_{n\ge1}\left[n-(n-1)\right]\theta_n=\sum_{n\ge1}\theta_n, \tag{5}$$

$$\langle N^2\rangle=\sum_{n\ge1}\left[n^2-(n-1)^2\right]\theta_n=\sum_{n\ge1}(2n-1)\,\theta_n. \tag{6}$$

The boundary terms at large $n$ vanish if $\langle N^2\rangle$ is finite, since $n^2\theta_n\le\sum_{m\ge n}m^2p_m\to0$.

Now differentiate and insert (1). In the mean, neighbouring terms cancel and $\theta_0$ remains:

$$\frac{d\langle N\rangle}{dt}=k\sum_{n\ge1}(\theta_{n-1}-\theta_n)=k\,\theta_0=k. \tag{7}$$

In the second moment, put $m=n-1$ in the first part and $m=n$ in the second:

$$\frac{d\langle N^2\rangle}{dt}=k\left[\sum_{m\ge0}(2m+1)\theta_m-\sum_{m\ge1}(2m-1)\theta_m\right]
=k\left(1+2\langle N\rangle\right). \tag{8}$$

The $1$ is the term $m=0$; each remaining $\theta_m$ has the factor $2$, and (5) was used. With $w^2=\langle N^2\rangle-\langle N\rangle^2$,

$$\frac{dw^2}{dt}=k\left(1+2\langle N\rangle\right)-2\langle N\rangle k=k,
\qquad w^2=w_0^2+kt. \tag{9}$$

For a flat start $w_0=0$, hence

$$\langle N\rangle=kt,\qquad w=\sqrt{kt}. \tag{10}$$

Let $d$ be the layer spacing. The mean consumed depth is $h=d\,kt$ and the width in length units is $d\sqrt{kt}=\sqrt{d\,h}$. Depth here means consumed silicon; the oxide is thicker because it expands. The spacing appears because the randomness enters in steps of one layer: for a given $h$, finer steps would average out better and leave a sharper interface.

For a rough start, (9) shows that variances add, not widths. The law $w\propto\sqrt t$ is then reached when $kt\gg w_0^2$. The initial roughness is neither healed nor amplified, since every exposed point advances at the same mean rate whatever its depth.

### Numerical example

Take the round values $k=0.01\ \mathrm{s^{-1}}$ and $d=0.15$ nm, which do not describe a measured sample. At $t=400$ s, $kt=0.01\times400=4$, so the mean depth is 4 layers and the width is $\sqrt4=2$ layers. In length units these are $4\times0.15=0.60$ nm and $2\times0.15=0.30$ nm.

| $t$ (s) | mean depth (layers) | width (layers) | width / mean |
|---|---|---|---|
| 100 | 1 | 1 | 1.00 |
| 400 | 4 | 2 | 0.50 |
| 900 | 9 | 3 | 0.33 |

The interface becomes broader in absolute terms but sharper relative to the depth, since $w/\langle N\rangle=1/\sqrt{kt}$.

The coverages at 400 s follow from (3). The bare fraction is $e^{-4}=0.0183$, and for layer 4

$$\theta_4=1-0.0183\left(1+4+\frac{16}{2}+\frac{64}{6}\right)=1-0.0183\times23.67=0.567.$$

The first nine layers have these coverages:

| layer | 1 | 2 | 3 | 4 | 5 | 6 | 7 | 8 | 9 |
|---|---|---|---|---|---|---|---|---|---|
| $\theta_n$ | 0.982 | 0.908 | 0.762 | 0.567 | 0.371 | 0.215 | 0.111 | 0.051 | 0.021 |

Layers 2 to 7 all lie between about 0.91 and 0.11, so six layers are substantially mixed when the mean depth is four. The steepest part of the profile is around layer 4: the drops from layer 3 to 4 and from layer 4 to 5 are both about 0.195. They are equal because (4) gives $p_4/p_3=kt/4=1$ at this time.

For a rough start, let half the area be bare and half have two oxidised layers. Then $\langle N\rangle=1$ and $w_0^2=\tfrac12(0-1)^2+\tfrac12(2-1)^2=1$. After 400 s, (9) gives $w=\sqrt{1+4}=2.24$ layers, against 2 for the flat start. The mean is now $1+4=5$, so variance and mean happen to agree, although the distribution is not Poisson: its bare fraction is $\tfrac12e^{-4}$, while a Poisson distribution of mean 5 has $e^{-5}$. Equality of variance and mean therefore does not establish (4).

### Correlated patches

The role of independence can be seen in a simulation where it is strongly violated. Two million columns are arranged in a ring. Each event picks a random window of 20 adjacent columns and oxidises the exposed layer in all of them. The frequency of events is chosen so that each column is hit at rate $k$. At $kt=4$, in one run, the coverages of layers 1 to 9 differ from (3) by about 0.001 at most (other random sequences give up to about 0.003), and the width over the whole ring is 2.01 layers, in agreement with (10) within sampling error.

The depths of adjacent columns are nevertheless correlated, with a coefficient of 0.95. This value follows from the geometry: of the 20 windows that cover a column, 19 also cover its neighbour. The variance of the depth difference between neighbours is

$$2w^2(1-0.95)=2\times4\times0.05=0.4,$$

whereas independent columns would give $2w^2=8$. A measurement over an area much smaller than a patch would thus find a much flatter interface. The width in (10) belongs to an area that contains many patches.

### The profile at large depth

When $kt$ is large, the sum (3) can be replaced by a smooth profile. The characteristic function of (4) is

$$\left\langle e^{iqN}\right\rangle=e^{-x}\sum_{n\ge0}\frac{(xe^{iq})^n}{n!}=\exp\left[x(e^{iq}-1)\right],\qquad x=kt.$$

Use the scaled variable $z=(N-x)/\sqrt x$ and put $q=u/\sqrt x$. Subtracting the mean removes the linear term, and expansion of the exponential gives

$$\ln\left\langle e^{iuz}\right\rangle=x\left(e^{iu/\sqrt x}-1-\frac{iu}{\sqrt x}\right)=-\frac{u^2}{2}-\frac{iu^3}{6\sqrt x}+O\!\left(\frac1x\right). \tag{11}$$

The first term belongs to the normal density $\varphi(z)=e^{-z^2/2}/\sqrt{2\pi}$. The second is the skewness correction. In the inverse transform, with kernel $e^{-iuz}$, a factor $-iu^3$ acts as $-d^3/dz^3$, because $(-iu)^3=iu^3$. The density is therefore $\varphi-\varphi'''/(6\sqrt x)$. Integrating it from $z$ to infinity gives the coverage

$$\theta_n\approx\frac12\,\mathrm{erfc}\!\left(\frac{z}{\sqrt2}\right)+\frac{(z^2-1)\,\varphi(z)}{6\sqrt{x}},\qquad z=\frac{n-\frac12-kt}{\sqrt{kt}}, \tag{12}$$

where $\varphi''=(z^2-1)\varphi$ was used. The shift by $\tfrac12$ arises because each integer $N$ stands for a cell of unit width, so that $N\ge n$ begins at $n-\tfrac12$. Replacing the sum over cells by an integral costs a further error of order $1/x$.

The first term of (12) is a diffusion-like profile whose centre moves as $t$ and whose width grows as $\sqrt t$. The second term measures its error. The extrema of $(z^2-1)\varphi$ lie where $\varphi'''=(3z-z^3)\varphi=0$, at $z=0$ and $z=\pm\sqrt3$. The magnitude is largest at $z=0$, so the largest error in coverage is, to leading order,

$$\frac{1}{6\sqrt{2\pi kt}}. \tag{13}$$

At $kt=25$ this gives 0.0133, and direct comparison of the error function with the coverages gives 0.0132. At $kt=100$ both are 0.0066 to 0.0067. The error falls slowly, as $1/\sqrt{kt}$, so for an oxide a few layers deep the finite sum (3) is preferable and no harder to evaluate.

### A rate that changes with time

If the oxidant pressure or the temperature changes, $k$ may depend on time while remaining the same for all layers. Define

$$\tau(t)=\int_0^t k(s)\,ds. \tag{14}$$

Dividing (1) by $k(t)$ gives $d\theta_n/d\tau=\theta_{n-1}-\theta_n$, which is the original problem with $kt$ replaced by $\tau$. The coverages remain Poisson sums, and a flat start still gives $w=\sqrt{\langle N\rangle}=\sqrt\tau$. The growth as $\sqrt t$ is lost unless $\tau$ is proportional to $t$.

For example, let $k(t)=k_0/(1+t/T)$ with $k_0=0.04\ \mathrm{s^{-1}}$ and $T=100$ s. Then $\tau=k_0T\ln(1+t/T)=4\ln(1+t/T)$. At 300 s the mean is $4\ln4=5.55$ layers and the width 2.35; at 900 s the mean is $4\ln10=9.21$ and the width 3.03. The width has grown by a factor of 1.29, while the square root of the time ratio is 1.73. For a flat start, the relation between width and depth thus survives a rate that changes in time equally for all layers, whereas the growth of the width as $\sqrt t$ does not.

### A rate that changes with depth

The case is different if the rate depends on how much oxide is already present. Let $r_n$ be the rate at a point with $n$ oxidised layers. Such points are gained from $n-1$ and lost to $n+1$:

$$\frac{dp_n}{dt}=r_{n-1}p_{n-1}-r_np_n,\qquad r_{-1}p_{-1}=0. \tag{15}$$

Each event raises $N$ by one, hence $N^2$ by $2N+1$. Multiplying (15) by $n$ or $n^2$ and summing gives

$$\frac{d\langle N\rangle}{dt}=\langle r_N\rangle,\qquad \frac{d\langle N^2\rangle}{dt}=\langle(2N+1)r_N\rangle.$$

Subtracting $2\langle N\rangle\langle r_N\rangle$, the derivative of $\langle N\rangle^2$, leaves

$$\frac{dw^2}{dt}=\langle r_N\rangle+2\,\mathrm{cov}(N,r_N). \tag{16}$$

The first term is the random roughening found before. The second compares deep and shallow places. With $N'$ an independent copy of $N$, the covariance equals $\tfrac12\langle(N-N')(r_N-r_{N'})\rangle$. If the rate falls with depth, the two brackets have opposite signs and the covariance is negative: shallow places catch up. If the rate rises with depth, the width grows faster than (9) with $k$ replaced by the mean rate.

Consider $r_N=k\,e^{-N/L}$, where $L$ is a decay depth in layers. Write $m=\langle N\rangle$. For fluctuations small compared with $L$, expand about the mean: $r_N\approx r_m[1-(N-m)/L]$. Then $\langle r_N\rangle\approx r_m$ and $\mathrm{cov}(N,r_N)\approx-r_mw^2/L$. The mean obeys $dm/dt\approx k\,e^{-m/L}$, so that $L(e^{m/L}-1)\approx kt$ and

$$m\approx L\ln\!\left(1+\frac{kt}{L}\right). \tag{17}$$

Dividing (16) by $dm/dt\approx r_m$ gives $dw^2/dm\approx1-2w^2/L$. Multiplication by $e^{2m/L}$ makes this $d(e^{2m/L}w^2)/dm\approx e^{2m/L}$, and for a flat start

$$w^2\approx\frac L2\left(1-e^{-2m/L}\right). \tag{18}$$

For $m\ll L$ this reduces to $w^2\approx m$, the constant-rate law. For $m\gg L$ the width stops growing at $\sqrt{L/2}$. The expansion is consistent if $\sqrt{L/2}\ll L$, that is, if $L\gg\tfrac12$.

Take $L=10$ and $k=0.01\ \mathrm{s^{-1}}$, and solve the linear rate equations for 100 layers by a matrix exponential. At 1000 s the two terms of (16) are $0.00506$ and $-0.00380$ layers² per second. Catching up already cancels three quarters of the random roughening. At later times the results are as follows.

| $t$ (s) | mean | mean from (17) | width | width from (18) |
|---|---|---|---|---|
| 20000 | 30.7 | 30.4 | 2.24 | 2.23 |
| 200000 | 53.3 | 53.0 | 2.25 | 2.24 |

Depths and widths are in layers, and (18) was evaluated with the computed mean. While the depth increases by more than 20 layers, the width barely changes and stays near $\sqrt{10/2}=2.24$. At constant rate the same mean depths would give widths of 5.5 and 7.3 layers. The estimate (17) lies slightly low because $e^{-N/L}$ is convex, so the average rate is at least the rate at the average depth.

These results settle how to treat the width in a fit. Let $\Delta h$ be the mean silicon depth consumed since the start. Suppose that at any given time every exposed point has the same probability per unit time of oxidising, whatever its depth, surroundings and history. The variance over a large area, with depths in length units, is then at least $d\,\Delta h$. An excess can come from initial roughness, but also from a rate that rises with depth or is lower at patch edges, or from instrumental broadening of a measured profile, so a variance at or above $d\,\Delta h$ does not confirm the rule. A clear deficit rules out this rule, but does not by itself show which part of it fails. The rate may fall with depth, it may be higher at the edges of oxidised patches, or each layer may need several successive steps to oxidise. The width must then be fitted separately or calculated from a rate law that contains the mechanism at work.
